The Harris-Foulkes functional: stationarity and the sign of its error, part 2

The Harris-Foulkes functional F_HF estimates the ground-state free energy F₀ (density n₀) from an input density n_in. What sign has its error, and how does it compare with that of the Kohn-Sham value F_KS[n_out] ≥ F₀?

Gaussian units; electron charge −e, mass m. The N electrons occupy spin-orbitals ψ_i of energy ε_i in the potential energy v_in = v_ext + v_Hxc[n_in], with Fermi occupations f_i, chemical potential μ and entropy S; their density is n_out. Δ = n_out − n_in, F_band = Σ f_i ε_i − TS, T_s is the kinetic and E_ii the ion-ion energy. E_Hxc = E_H + E_xc (Hartree, exchange-correlation) has first derivative v_Hxc and second K = e²/|r − r'| + f_xc; in LDA, E_xc = ∫ n ε_xc d³r, v_xc = d(nε_xc)/dn and f_xc = d²(nε_xc)/dn². Brackets denote integrals over space.

T_s = Σ f_i ε_i − ⟨v_in|n_out⟩    (13)

E_Hxc[n_out] = E_Hxc[n_in] + ⟨v_Hxc[n_in]|n_out − n_in⟩ + R    (15)

R = ∫₀¹ (1 − t) ⟨Δ|K[n_in + tΔ]|Δ⟩ dt    (16)

F_KS[n_out] = F_HF[n_in] + R,    F_HF[n_in] = F_band − ⟨v_Hxc[n_in]|n_in⟩ + E_Hxc[n_in] + E_ii    (17)

R = ½⟨Δ|K[n_in]|Δ⟩ + O(Δ³)    (19)

F_HF[n₀] = F_KS[n₀] = F₀    (20)

δF_band = ⟨n_out|δv⟩    (21)

F_band = μN − k_BT Σ ln(1 + exp[−(ε_i − μ)/k_BT])    (22)

δF_HF = ⟨n_out − n_in|K[n_in]|δn⟩,    δF_HF/δn_in(r) = ∫ K(r,r') Δ(r') d³r'    (23)

(21) needs a gap at T = 0. F_HF is stationary at n₀; the converse can fail if K has a null vector.

For n_in = n₀ + λδn, δv = Kδn and δn_out = χ₀δv, with v_ij = ∫ψ_i* δv ψ_j, f'_i = ∂f/∂ε and δμ fixing N:

δn_out = Σ_(i≠j) L_ij ψ_i*ψ_j v_ji + Σ_i f'_i (v_ii − δμ)|ψ_i|²,    L_ij = (f_i − f_j)/(ε_i − ε_j)    (25)

⟨δv|χ₀|δv⟩ = Σ_(i≠j) L_ij |v_ij|² + Σ_i f'_i (v_ii − δμ)² ≤ 0    (26)

F_HF − F₀ = (λ²/2) ⟨δn_out − δn|K|δn⟩ = (λ²/2) [⟨δv|χ₀|δv⟩ − ⟨δn|K|δn⟩] + O(λ³)    (27)

F_KS[n_out] − F₀ = (λ²/2) ⟨δn_out − δn|K|δn_out⟩ = (λ²/2) [⟨δn_out|K|δn_out⟩ − ⟨δv|χ₀|δv⟩] + O(λ³)    (28)

In the two-site model, numbers κ and χ replace K and χ₀.

8. The sign of the curvature: the uniform gas

In a uniform gas of density n in a volume V, both K and χ₀ are diagonal in the wavevector. The Fourier transform of e²/r is 4πe²/q², so in LDA

K(q) = 4πe²/q² + f_xc(n)    (29)

For δn = u cos(q·r), the average of cos² is ½, so (27) and (28) give

F_HF − F₀ = (λ²u²V/4) K (χ₀K − 1),    F_KS[n_out] − F₀ = (λ²u²V/4) χ₀K · K (χ₀K − 1)    (30)

Each mode behaves as a two-site model with κ = K(q). LDA exchange has ε_x = −(3e²/4π)k_F with n = k_F³/3π². Since nε_x ∝ n^(4/3), v_x = (4/3)ε_x = −e²k_F/π. Since k_F ∝ n^(1/3), dk_F/dn = k_F/3n = π²/k_F², and

f_x = −πe²/k_F²    (31)

f_xc is a negative constant while the Coulomb term falls with q, so K changes sign at

q_c = (4πe²/|f_xc|)^(1/2)    (32)

which is 2k_F for exchange alone. For q < q_c, K > 0 and χ₀ ≤ 0 make the curvature negative. For q > q_c it is positive provided χ₀K < 1, and this certainly holds at large q. A potential U cos(q·r) couples plane wave k to k ± q with matrix element U/2. Equation (26), with a factor 2 for spin and 2 for the two signs, gives U² Σ_k L(k, k+q), which equals χ₀(q)U²V/2, so χ₀(q) = (2/V) Σ_k (f_k − f_(k+q))/(ε_k − ε_(k+q)). For q ≫ k_F either k or k + q is occupied but not both, the two cases contribute equally, and the denominator has magnitude ħ²q²/2m. With (2/V)Σ f_k = n this gives χ₀ → −2n/(ħ²q²/2m) = −4mn/ħ²q². Then χ₀K → 0 and the curvature tends to −f_xc > 0.

The self-consistent point is thus a maximum along long-wavelength directions, a minimum along short-wavelength ones, and a saddle overall. F_HF is neither an upper nor a lower bound to F₀. If only the Coulomb part of K is kept, neither term of (27) is positive and the point is a maximum; the directions of positive curvature come from f_xc. At q = q_c the kernel has the null vector that spoils the converse of stationarity. Since R also has no fixed sign, a small difference F_KS[n_out] − F_HF does not by itself prove that Δ is small.

The ratio of the two errors in (30) is χ₀K. When |χ₀K| > 1, as for long wavelengths in a metal where 4πe²/q² is large, the output overshoots and F_HF is the better estimate. When |χ₀K| < 1 one diagonalization shrinks the error in the density and F_KS[n_out] is the better one.

9. Worked example: a model of fcc aluminium

Energies are converted with e = 4.803205×10⁻¹⁰ statC, a₀ = ħ²/me² = 5.291772×10⁻⁹ cm and e²/a₀ = 4.359745×10⁻¹¹ erg = 27.21139 eV. The inputs are chosen, and are roughly typical of aluminium: an fcc lattice with a = 4.05 Å = 7.65339 a₀, one ion of valence Z = 3 in a cell of volume Ω = a³/4 = 112.0732 a₀³, mean density n̄ = Z/Ω = 0.026768 a₀⁻³ and k_F = 0.92544 a₀⁻¹. The ion acts through an empty-core potential, zero for r < r_c and −Ze²/r outside, with r_c = 1.12 a₀. Its Fourier component is (1/Ω)∫ 4πr² (−Ze²/r) sin(Gr)/(Gr) dr from r_c to infinity, and ∫ sin(Gr)dr over that range is cos(Gr_c)/G once a decaying factor is included and removed, so

v_ext(G) = −4πZe² cos(G r_c)/(ΩG²)    (33)

As G → 0 this is −4πZe²/ΩG² + 2πZe²r_c²/Ω. The divergent G = 0 parts of the electron-electron, electron-ion and ion-ion energies add up to (2πe²/ΩG²)(N − Z)² per cell, which is zero for N = Z. They are dropped, the finite part 2πZe²r_c²/Ω is kept in v_ext, and E_ii is the energy of point ions in a uniform compensating background, obtained by Ewald summation as −73.35599 eV per atom. E_ii appears identically in both functionals. Dropping the G = 0 Hartree term defines the Coulomb kernel to be zero for a constant δn, and sections 4 to 7 apply with that kernel. The exchange-correlation functional is LDA with the Perdew-Wang (PW92) correlation. The basis is plane waves up to 136.06 eV at 32 k points, one from each pair ±k of a shifted mesh that is not symmetrized, with a 12³ real-space grid and k_BT = 0.27211 eV. The basis is part of the model and is not converged, which does not affect the identities but does affect the numbers. Doubling the cutoff to 272 eV lowers F₀ by 0.34 eV, lowers the minimum of n₀ from 0.196 n̄ to 0.128 n̄, and moves the two uniform-input errors found below from 37.3 and 2.03 meV to 46.4 and 2.48 meV, with their signs and their ratio of about eighteen unchanged. An 8³ mesh in place of 4³ lowers F₀ by 0.035 eV and gives 37.2 and 2.06 meV. Because the mesh is not symmetrized, the (111) curvature below is −2.705 or −2.684 eV depending on which vector of the star is taken. Linear mixing from the uniform density converges in 15 steps to an n₀ that ranges from 0.1962 n̄ to 1.2652 n̄. All energies are per atom, in eV unless marked.

At self-consistency, (13) reads Σ f ε = T_s + ∫v_ext n + 2E_H + ∫n v_xc, and the separately computed terms give

23.026447 + 12.930634 + 2(0.122446) − 28.399847 = 7.802126

against an eigenvalue sum of 7.802125. The two functionals are

F_HF = 7.802125 − 0.118610 − 0.122446 + 28.399847 − 21.791768 − 73.35599 = −59.18684
F_KS = 23.026447 − 0.118610 + 12.930634 + 0.122446 − 21.791768 − 73.35599 = −59.18684

and both are computed as F₀ = −59.186838, which is (20).

Now take the crudest input, n_in = n̄, for which E_H[n_in] = 0 and v_xc is a constant. One diagonalization gives

F_HF = 7.767821 − 0.118531 − 0 + 28.187160 − 21.629989 − 73.35599 = −59.14953
F_KS[n_out] = 22.973164 − 0.118531 + 12.981817 + 0.126939 − 21.792210 − 73.35599 = −59.18481

With full digits, F_HF − F₀ = +37.312 meV and F_KS[n_out] − F₀ = +2.030 meV. Their difference is −35.282 meV, and the quadrature of (16) gives R = −35.28233 meV, the same to all printed digits. F_HF lies above F₀, not below it, and it is about eighteen times further from F₀ than F_KS[n_out] is.

The sign of R can be traced. Because v_Hxc[n̄] is constant and ∫Δ = 0, the linear term in (15) vanishes and

R = E_H[n_out] + (E_xc[n_out] − E_xc[n̄]) = 0.126939 + (−21.792210 + 21.629989) = 0.126939 − 0.162221 = −0.035282

The exchange-correlation part is negative because nε_xc is concave, so any redistribution at fixed N lowers it, and here it outweighs the Hartree part. The quadratic estimate (19) gives −27.519 meV, which misses R by 7.763 meV. The Hartree part is exactly quadratic, so the quadratic exchange-correlation part is −27.519 − 126.939 = −154.458 meV against the full −162.221 meV. The higher orders are only about 5% of the exchange-correlation part, but they are over a fifth of R because the two parts nearly cancel.

The uniform-gas kernel shows why such a cancellation is likely. Equation (31) gives f_x = −π/0.92544² = −3.6682 e²a₀², and with correlation f_xc(n̄) = −3.93620 e²a₀². Then q_c = (4π/3.93620)^(1/2) = 1.78676 a₀⁻¹ = 1.9307 k_F, a little below 2k_F. The shortest reciprocal lattice vector, of type (111), has |G| = 1.42196 a₀⁻¹ and K = 4π/1.42196² − 3.9362 = 6.2149 − 3.9362 = 2.2787 e²a₀². The (220) vector has |G| = 2.32205 a₀⁻¹ and K = 2.3306 − 3.9362 = −1.6056 e²a₀². A density with the periodicity of this small cell has no long-wavelength components, so its Fourier components fall on both sides of q_c and none has a large Coulomb kernel. Shell by shell, the quadratic estimate contains +16.0 meV from (111), +4.8 from (200), −23.8 from (220), −21.0 from (311) and −3.0 from (222). Which side wins depends on the chosen core radius: r_c = 1.12 a₀ puts a node of (33) almost on (111), where cos(Gr_c) = −0.02. In this basis R is negative only for r_c from about 1.05 to 1.3 a₀; it is +54 meV at 1.0 a₀ and +59 meV at 1.5 a₀. The negative sign is a property of this model potential.

The gradient formula (23) is tested away from self-consistency at n_in = n̄ in the direction n₀ − n̄. A finite difference of F_HF and the formula ⟨Δ|K|δn⟩ both give −59.10857 meV. At self-consistency three directions δn = n̄ cos(G·r) are used, with n_in = n₀ + λδn. The slopes dF/dλ in eV are:

G        F_HF          F_band
(111)    2.5×10⁻¹¹     0.29982
(220)    3.2×10⁻¹¹     −0.07253
0        1.1×10⁻¹⁰     −8.56362

The band free energy alone has a first-order error in each of the three directions, and the double-counting terms cancel it down to numerical noise. The last row changes the electron number of the input, and the slope still vanishes. The curvatures d²F_HF/dλ² from the bracket in (27), with χ₀ from the sum over states (25), are

(111):  −0.40409 − 2.30140 = −2.7055,  finite difference −2.70549
(220):  −0.06886 − (−1.88540) = +1.8165,  finite difference 1.81655
G = 0:  −0.02011 − (−8.84053) = +8.8204,  finite difference 8.82044

The (111) direction is a maximum and the (220) direction a minimum, both at fixed electron number, so the point is a saddle. The uniform-gas estimate of ⟨δn|K|δn⟩ is Ωn̄²K/2, with Ωn̄²/2 = Zn̄/2 = 0.040152 a₀⁻³. It gives 0.040152 × 2.27873 × 27.21139 = 2.490 eV for (111) and 0.040152 × (−1.60560) × 27.21139 = −1.754 eV for (220), against the actual 2.301 and −1.885. Both actual values are lower, as expected when the low-density region makes f_xc more negative than f_xc(n̄). For G = 0 the response term is small but not zero, because δv = n̄ f_xc(n₀(r)) is not constant in space. The ratios of the two terms play the part of χ₀K. They are −0.40409/2.30140 = −0.176 and −0.06886/(−1.88540) = +0.037, both small in magnitude, and by (30) this is the regime in which F_KS[n_out] is the better estimate.

Along the path n₀ + λ(n̄ − n₀), equations (27) and (28) predict λ² coefficients of 66.202 meV for F_HF and 2.461 meV for F_KS[n_out]. The computed errors divided by λ², in meV, are:

λ        HF        KS
1        37.312    2.030
0.5      47.372    2.094
0.25     54.992    2.211
0.125    59.958    2.311

The approach to the limit is slow. The shortfalls for F_HF are 28.89, 18.83, 11.21 and 6.24 meV, with successive ratios 1.53, 1.68 and 1.80 that tend toward the value 2 expected of a cubic term. By (17), F_HF − F₀ = (F_KS[n_out] − F₀) − R, and the KS column falls short of 2.461 meV by at most 0.43 meV, so nearly all of the shortfall lies in R. The program does not separate the sources of the higher-order terms of R, but the low-density region is one of them. At the minimum, n₀ = 0.1962 n̄ and δn = 0.8038 n̄, so δn/n₀ = 4.1, and the power series of (n₀ + λδn)^(4/3) at that point converges only for λ < 0.24. Filling the hole weakens |f_xc| there, which by itself would reduce the positive curvature; this agrees in sign with the shortfall. In the expansion of the exchange energy the small parameter is δn/n locally, not δn/n̄.

10. The gapped case: a LiF molecule

The case T = 0 is tested on a LiF molecule with a chosen bond length of 1.56 Å, in the 6-31G basis with the same LDA. With an input density matrix D and the matrix V of v_Hxc[n_in], the term ⟨v_Hxc|n_in⟩ is tr(DV), and (17) becomes E_HF = 2Σε_i − tr(DV) + E_H + E_xc + E_ii, summed over the six doubly occupied orbitals. The gap is 3.939 eV, so the condition of section 5 is met. The basis is small and not converged: 6-31+G* and def2-TZVP give gaps of 4.76 and 4.67 eV and total energies lower by 0.86 and 2.07 eV. The self-consistent Kohn-Sham energy is −2901.12747 eV, and E_HF at the converged density is −2901.12747 eV. Along the direction toward the sum of the densities of isolated Li⁺ and F⁻ ions, the slope of E_HF is −9.8×10⁻⁹ eV, zero within the convergence of the cycle, while the band energy has slope 29.6856 eV.

With the ionic superposition itself as input, E_HF − E₀ = −0.5959 eV and E_KS[n_out] − E₀ = +1.8970 eV, so R = 1.8970 + 0.5959 = +2.4929 eV. In sign this is the reverse of aluminium. R is positive because its Coulomb part, +3.42 eV, outweighs its exchange-correlation part, −0.93 eV, and E_HF lies below E₀. The sizes depend strongly on the basis, since the isolated F⁻ ion is poorly described in 6-31G. The two errors are −0.193 and +0.189 eV in 6-31+G* and −0.139 and +0.061 eV in def2-TZVP, so the ratio of the E_KS error to the E_HF error goes from −3.2 to −1.0 and −0.4. Its negative sign, that of K > 0 in (30), is the same in all three bases, but which functional is closer to E₀ is not: E_HF wins in 6-31G and E_KS[n_out] in def2-TZVP. In both systems F_KS[n_out] is above the ground-state value, as it has to be, and F_HF falls on either side.

11. What the numerical check tests

The numerical check evaluates F_HF from eigenvalues and input-density terms and F_KS from orbital kinetic energies and output-density terms, so the two share no double-counting algebra. For the aluminium model it asserts their equality at self-consistency, the equality of (22) with Σ fε − TS, and the identity (17) against Gauss-Legendre quadrature of (16). It compares finite differences of F_HF with the gradient (23) away from self-consistency, with zero at self-consistency, and with the curvature (27) built from the sum-over-states response; it compares the slope of F_band with (21), checks the λ² coefficients of (27) and (28) by symmetric differences, and asserts the opposite signs of the (111) and (220) curvatures and F_KS[n_out] > F₀ along the path. Equation (31) is compared with the second derivative supplied by the functional library, and the Ewald energy is checked for independence of its splitting parameter. For LiF it compares E_HF with the converged total energy reported by PySCF, whose potential and exchange-correlation routines it shares, and tests the zero slope.

Computed results

```
e = 4.803205e-10 statC, a0 = 5.291772e-09 cm
e^2/a0 = 4.359745e-11 erg = 27.21139 eV
Al: a = 4.05 A = 7.65339 a0, Omega = 112.0732 a0^3, Z = 3, r_c = 1.12 a0
cutoff = 136.06 eV, kT = 0.27211 eV, 32 k points, grid 12^3
nbar = 0.026768 a0^-3, kF = 0.92544 1/a0, E_ii = -73.35599 eV
SCF: 15 mixing steps, n0/nbar from 0.1962 to 1.2652
term (eV per atom)      uniform input   self-consistent
  sum f eps                  7.767821       7.802125
  TS                         0.118531       0.118610
  E_H[in]                    0.000000       0.122446
  int n_in v_xc[in]        -28.187160     -28.399847
  E_xc[in]                 -21.629989     -21.791768
  F_HF                     -59.149526     -59.186838
  T_s[out]                  22.973164      23.026447
  int v_ext n_out           12.981817      12.930634
  E_H[out]                   0.126939       0.122446
  E_xc[out]                -21.792210     -21.791768
  F_KS[out]                -59.184808     -59.186838
uniform: F_KS-F_HF = -35.28233 meV, R = -35.28233 meV
uniform: (1/2)<D|K[in]|D> = -27.51887 meV
uniform: slope along n0-nbar: FD -59.10857, formula -59.10857 meV
f_x(nbar) = -3.66823, f_xc(nbar) = -3.93620 e^2 a0^2
q_c = 1.78676 1/a0 = 1.9307 kF
111: |G| = 1.42196 1/a0, K_unif = 2.27873 e^2 a0^2
111: slope F_HF = 2.5e-11 eV, slope F_band = 0.29982 eV
111: <dv|chi0|dv> = -0.40409, <dn|K|dn> = 2.30140 eV
111: curvature formula -2.70550, FD -2.70549 eV
220: |G| = 2.32205 1/a0, K_unif = -1.60560 e^2 a0^2
220: slope F_HF = 3.2e-11 eV, slope F_band = -0.07253 eV
220: <dv|chi0|dv> = -0.06886, <dn|K|dn> = -1.88540 eV
220: curvature formula 1.81654, FD 1.81655 eV
const: slope F_HF = 1.1e-10 eV, slope F_band = -8.56362 eV
const: <dv|chi0|dv> = -0.02011, <dn|K|dn> = -8.84053 eV
const: curvature formula 8.82042, FD 8.82044 eV
path: lambda^2 coefficients HF 66.20175, KS 2.46090 meV
  lam 1.000: HF-F0 37.31228, KS-F0 2.02995; /lam^2 37.3123, 2.0300 meV
  lam 0.500: HF-F0 11.84293, KS-F0 0.52357; /lam^2 47.3717, 2.0943 meV
  lam 0.250: HF-F0 3.43698, KS-F0 0.13817; /lam^2 54.9918, 2.2107 meV
  lam 0.125: HF-F0 0.93684, KS-F0 0.03611; /lam^2 59.9577, 2.3113 meV
LiF R = 1.56 A: gap = 3.939 eV
LiF E_KS(SCF) = -2901.12747 eV, E_HF[n0] = -2901.12747 eV
LiF slope E_HF = -9.8e-09 eV, slope band = 29.6856 eV
LiF ion input: E_HF-E0 = -0.5959 eV, E_KS[out]-E0 = 1.8970 eV
```
